# Temperature of a 5 GHz Mechanical Mode from Its Sideband Ratio: a numerical check

```python
"""Sideband thermometry of one mechanical mode.
Result under test: the corrected anti-Stokes/Stokes rate ratio is
R = n/(n+1), so n = R/(1-R); for a thermal mode T = h f/(kB ln(1/R)).
R = 0.5 and f = 5 GHz give n = 1 and T of about 0.35 K.
n: mean phonon number; f: mechanical frequency; T: mode temperature;
kappa: cavity energy decay rate; g: drive-enhanced coupling (rad/s);
delta: offset of the scattered light from cavity resonance (rad/s);
x: scattering rate coefficient times pulse duration.
"""
import numpy as np
from scipy.constants import h, k, e, pi
from scipy.linalg import expm
from scipy.optimize import brentq

# Inputs: the measured ratio and rough typical device values
f_mech = 5e9
ratio = 0.5
kappa = 2 * pi * 800e6
g0 = 2 * pi * 0.8e6
cavity_photons = 12
pulse = 40e-9
efficiency = 0.05
dark_rate = 10.0
laser_error = 2 * pi * 100e6
extra_phonons = 0.05
counts_as = 10000

quantum_temp = h * f_mech / k


def temperature(r):
    return quantum_temp / np.log(1 / r)


def occupation(r):
    return r / (1 - r)


n = occupation(ratio)
T = temperature(ratio)

# Oscillator on a position grid (lengths and energies in oscillator units)
dx = 0.15
grid = np.arange(-95, 96) * dx
diff = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, pi**2 / 6, (-1.0)**np.abs(diff) / safe**2)
levels, states = np.linalg.eigh(kinetic / dx**2 + np.diag(grid**2 / 2))
levels, states = levels[:60], states[:, :60]
strength = (states.T @ (grid[:, None] * states))**2
down = np.array([strength[:i, i].sum() for i in range(60)])
up = np.array([strength[i + 1:, i].sum() for i in range(60)])


def grid_thermal(temp):
    weights = np.exp(-(levels - levels[0]) * quantum_temp / temp)
    weights /= weights.sum()
    return (weights @ down) / (weights @ up), weights @ levels - 0.5


for temp in (0.1, 0.2, T, 0.6):
    r_grid, n_grid = grid_thermal(temp)
    assert abs(temperature(r_grid) / temp - 1) < 1e-5
    assert abs(occupation(r_grid) - n_grid) < 1e-5
T_grid = brentq(lambda t: grid_thermal(t)[0] - ratio, 0.1, 0.6, xtol=1e-12)
n_grid = grid_thermal(T_grid)[1]
assert abs(T_grid / T - 1) < 1e-7
assert abs(n_grid - n) < 1e-7
assert abs(T - 0.35) < 0.005

# A one-phonon number state is not thermal but gives the same ratio
fock_ratio = down[1] / up[1]
assert abs(fock_ratio - ratio) < 1e-8

# Scattering rate coefficient: Lorentzian against coupled-mode eigenvalues
g = g0 * np.sqrt(cavity_photons)


def rate(delta):
    return g**2 * kappa / (kappa**2 / 4 + delta**2)


def eigen_rate(delta, blue):
    sign = 1 if blue else -1
    matrix = np.array([[-kappa / 2 + 1j * delta, -1j * g],
                       [sign * 1j * g, 0]])
    values = np.linalg.eigvals(matrix)
    slow = values[np.argmin(np.abs(values.real))]
    return sign * 2 * slow.real


second_offset = 4 * pi * f_mech
for delta in (0.0, laser_error, kappa, second_offset):
    for blue in (False, True):
        assert abs(eigen_rate(delta, blue) / rate(delta) - 1) < 1e-3

# Red laser mis-set: raw ratio, and recovery by the cavity correction
raw_ratio = (eigen_rate(laser_error, False) * n_grid
             / (eigen_rate(0.0, True) * (n_grid + 1)))
cavity_factor = rate(laser_error) / rate(0.0)
recovered = raw_ratio / cavity_factor
assert abs(recovered - ratio) < 1e-3

# Finite pulses: population master equation against R exp(-x)
x = rate(0.0) * pulse
size = 120
m = np.arange(size)
thermal = np.exp(-m * quantum_temp / T)
thermal /= thermal.sum()
red = np.diag(m[1:].astype(float), 1) - np.diag(m.astype(float))
gain = m + 1.0
gain[-1] = 0.0
blue_gen = np.diag(gain[:-1], -1) - np.diag(gain)


def pulse_ratio(strength_x):
    lost = m @ (thermal - expm(red * strength_x) @ thermal)
    gained = m @ (expm(blue_gen * strength_x) @ thermal - thermal)
    return lost / gained


for value in (x, 0.1, 0.3):
    assert abs(pulse_ratio(value) / (ratio * np.exp(-value)) - 1) < 1e-8
ratio_pulse = pulse_ratio(x)
T_pulse = quantum_temp / (np.log(1 / ratio) + x)
assert abs(temperature(ratio_pulse) / T_pulse - 1) < 1e-8

# Other neglected effects, taken one at a time
leak = rate(second_offset) / rate(0.0)
ratio_leak = (n + leak * (n + 1)) / (n + 1 + leak * n)
signal = efficiency * x
dark = dark_rate * pulse
ratio_dark = (signal * n + dark) / (signal * (n + 1) + dark)
ratio_heat = (n + extra_phonons) / (n + extra_phonons + 1)

# Counting noise: propagation formula against simulated counts
counts_s = counts_as / ratio
rel_ratio = np.sqrt(1 / counts_as + 1 / counts_s)
rel_temp = rel_ratio / np.log(1 / ratio)
rng = np.random.default_rng(7)
sample = temperature(rng.poisson(counts_as, 40000)
                     / rng.poisson(counts_s, 40000))
rel_sim = sample.std() / T
assert abs(rel_sim / rel_temp - 1) < 0.03  # sampling and curvature error


def shift(r):
    return 100 * (temperature(r) / T - 1)


print(f"Mechanical frequency: {f_mech/1e9:.1f} GHz")
print(f"Corrected anti-Stokes/Stokes ratio: {ratio:.3f}")
print(f"Boltzmann constant: {k/e:.6e} eV/K")
print(f"Phonon energy: {h*f_mech/e:.5e} eV")
print(f"Phonon energy / kB: {quantum_temp:.5f} K")
print(f"ln(1/R): {np.log(1/ratio):.5f}")
print(f"Mean phonon number, formula: {n:.6f}")
print(f"Mean phonon number, grid: {n_grid:.6f}")
print(f"Mode temperature, formula: {T:.6f} K")
print(f"Mode temperature, grid root search: {T_grid:.6f} K")
print(f"Thermal energy kB T: {k*T/e:.5e} eV")
print(f"Ratio for one-phonon number state, grid: {fock_ratio:.6f}")
print(f"Classical estimate from kB T = n h f: {n*quantum_temp:.4f} K")
print(f"Estimate from kB T = (n+1/2) h f: {(n+.5)*quantum_temp:.4f} K")
for temp in (4.0, 300.0):
    r = np.exp(-quantum_temp / temp)
    print(f"At {temp:.0f} K: ratio {r:.5f}, phonons {occupation(r):.1f}")
print(f"Cavity linewidth kappa/2pi: {kappa/2/pi/1e6:.0f} MHz")
print(f"Single-photon coupling g0/2pi: {g0/2/pi/1e6:.2f} MHz")
print(f"Intracavity photons: {cavity_photons}")
print(f"Pulse duration: {pulse*1e9:.0f} ns")
print(f"Pulse duration times kappa: {kappa*pulse:.0f}")
print(f"Rate coefficient on resonance: {rate(0.0):.4e} 1/s")
print(f"Pulse strength x: {x:.5f}")
print(f"Red laser error: {laser_error/2/pi/1e6:.0f} MHz")
print(f"Cavity factor for that error: {cavity_factor:.4f}")
print(f"Raw ratio with that error: {raw_ratio:.4f}")
print(f"Temperature if uncorrected: {temperature(raw_ratio):.4f} K")
print(f"Temperature shift if uncorrected: {shift(raw_ratio):.2f} %")
print(f"Ratio after cavity correction: {recovered:.4f}")
print(f"Back-action: ratio {ratio_pulse:.5f}")
print(f"Back-action: temperature shift {shift(ratio_pulse):.2f} %")
print(f"Unwanted sideband relative weight: {leak:.5f}")
print(f"Unwanted sideband: temperature shift {shift(ratio_leak):.2f} %")
print(f"Detection efficiency: {efficiency:.2f}")
print(f"Dark count rate: {dark_rate:.0f} 1/s")
print(f"Dark counts per pulse: {dark:.2e}")
print(f"Anti-Stokes counts per pulse: {signal*n:.3e}")
print(f"Dark counts: temperature shift {shift(ratio_dark):.3f} %")
print(f"Assumed absorption heating: {extra_phonons:.2f} phonons")
print(f"Absorption heating: ratio {ratio_heat:.4f}")
print(f"Absorption heating: temperature shift {shift(ratio_heat):.2f} %")
print(f"Anti-Stokes counts collected: {counts_as}")
print(f"Stokes counts collected: {counts_s:.0f}")
print(f"Red pulses needed: {counts_as/(signal*n):.2e}")
print(f"Relative error of ratio: {100*rel_ratio:.2f} %")
print(f"Relative error of temperature, formula: {100*rel_temp:.2f} %")
print(f"Relative error of temperature, simulated: {100*rel_sim:.2f} %")
print(f"Absolute error of temperature: {rel_temp*T:.4f} K")
print("PASS")
```

It prints:

```
Mechanical frequency: 5.0 GHz
Corrected anti-Stokes/Stokes ratio: 0.500
Boltzmann constant: 8.617333e-05 eV/K
Phonon energy: 2.06783e-05 eV
Phonon energy / kB: 0.23996 K
ln(1/R): 0.69315
Mean phonon number, formula: 1.000000
Mean phonon number, grid: 1.000000
Mode temperature, formula: 0.346192 K
Mode temperature, grid root search: 0.346192 K
Thermal energy kB T: 2.98325e-05 eV
Ratio for one-phonon number state, grid: 0.500000
Classical estimate from kB T = n h f: 0.2400 K
Estimate from kB T = (n+1/2) h f: 0.3599 K
At 4 K: ratio 0.94177, phonons 16.2
At 300 K: ratio 0.99920, phonons 1249.7
Cavity linewidth kappa/2pi: 800 MHz
Single-photon coupling g0/2pi: 0.80 MHz
Intracavity photons: 12
Pulse duration: 40 ns
Pulse duration times kappa: 201
Rate coefficient on resonance: 2.4127e+05 1/s
Pulse strength x: 0.00965
Red laser error: 100 MHz
Cavity factor for that error: 0.9412
Raw ratio with that error: 0.4706
Temperature if uncorrected: 0.3184 K
Temperature shift if uncorrected: -8.03 %
Ratio after cavity correction: 0.5000
Back-action: ratio 0.49520
Back-action: temperature shift -1.37 %
Unwanted sideband relative weight: 0.00160
Unwanted sideband: temperature shift 0.35 %
Detection efficiency: 0.05
Dark count rate: 10 1/s
Dark counts per pulse: 4.00e-07
Anti-Stokes counts per pulse: 4.825e-04
Dark counts: temperature shift 0.060 %
Assumed absorption heating: 0.05 phonons
Absorption heating: ratio 0.5122
Absorption heating: temperature shift 3.60 %
Anti-Stokes counts collected: 10000
Stokes counts collected: 20000
Red pulses needed: 2.07e+07
Relative error of ratio: 1.22 %
Relative error of temperature, formula: 1.77 %
Relative error of temperature, simulated: 1.77 %
Absolute error of temperature: 0.0061 K
PASS
```
